# Phonons and Fermions Share the Same Quantum of Thermal Conductance

Let a reservoir at temperature \(T\) be joined to one at absolute zero by a single channel that transmits everything. The cold side has no thermal excitations to send back, so the heat current is carried entirely by excitations from the hot side.

Suppose first that the channel is one phonon branch. In a length \(L\) there are \(L\,dk/2\pi\) forward-moving modes in the interval \(dk\). Each holds energy \(E\,n(E)\), with \(n=1/(e^{E/k_BT}-1)\), and delivers it at the rate \(v/L\), where \(v=dE/(\hbar\,dk)\) is the group velocity. Hence

\[
J_B=\int\frac{dk}{2\pi}\,v\,E\,n(E)=\frac1h\int_0^\infty E\,n(E)\,dE ,
\]

because \(v\,dk/2\pi=dE/(2\pi\hbar)=dE/h\). The shape of the dispersion has dropped out. The branch need only start at zero energy and rise steadily to many \(k_BT\). If it dipped on the way, some energies would have more than one forward-moving mode, and the extra modes would count as further channels.

Now let the channel carry fermions of one spin direction, in a band that has one forward-moving state at each energy and extends many \(k_BT\) above and below the chemical potential \(\mu\), which is the same in both reservoirs. Measure \(E\) from \(\mu\), since a particle leaving a reservoir removes heat \(E\), not its whole energy. The hot side has occupation \(f(E)=1/(e^{E/k_BT}+1)\). The cold side is filled for \(E<0\) and empty for \(E>0\). Above \(\mu\), the net flow of particles is \(f(E)\), each carrying heat \(E\). Below \(\mu\), at \(E=-\epsilon\), it is \(f(-\epsilon)-1=-f(\epsilon)\), each carrying heat \(-\epsilon\). The two minus signs cancel: holes carry as much heat forward as particles do. Therefore

\[
J_F=\frac2h\int_0^\infty E\,f(E)\,dE .
\]

With \(x=E/k_BT\), the two occupations are linked by

\[
\frac1{e^x-1}-\frac1{e^x+1}=\frac{2}{e^{2x}-1}.
\]

Multiply by \(x\) and integrate over positive \(x\). Let \(I_B\) and \(I_F\) be the integrals of \(x/(e^x-1)\) and \(x/(e^x+1)\). On the right, \(y=2x\) gives \(2\int x\,dx/(e^{2x}-1)=\tfrac12 I_B\). So \(I_B-I_F=\tfrac12I_B\), or \(I_F=\tfrac12 I_B\). The fermion integral is half the boson one, the fermion channel has two such contributions, and \(J_F=J_B\). No integral had to be evaluated.

## The belief and its appeal

The belief is that the thermal conductance quantum

\[
\kappa_0=\frac{\pi^2k_B^2T}{3h}
\]

belongs to phonons, or at least to Bose statistics, so that a fermion channel should have some other value.

There are good reasons to expect this. At low energy a phonon mode holds many quanta, and its energy \(E\,n(E)\) tends to \(k_BT\). A fermion state holds at most one particle, and its excitation energy \(E\,f(E)\) tends to zero. Phonons are not conserved and have no chemical potential; electrons are conserved and have one. Electronic heat conduction can also be approached through the electrical conductance \(e^2/h\) and the Wiedemann–Franz law, which have no counterpart for phonons.

Nor is the result indifferent to every change of statistics. If the phonon occupation is replaced by the Boltzmann factor \(e^{-x}\) (the dilute limit, not the equipartition limit \(1/x\)), the emitted current is \((k_BT)^2/h\) times \(\int_0^\infty xe^{-x}dx=1\). Its temperature derivative is \(2k_B^2T/h\), only 0.608 of \(\kappa_0\). On the other hand, the agreement is wider than two cases: a degenerate channel of particles with fractional exclusion statistics also gives \(\kappa_0\). The agreement between bosons and fermions therefore needs an explanation.

## The value, and finite temperature differences

Expanding the Bose function in powers of \(e^{-x}\) gives

\[
I_B=\sum_{m=1}^\infty\int_0^\infty x\,e^{-mx}dx=\sum_{m=1}^\infty\frac1{m^2}=\frac{\pi^2}{6}.
\]

Each reservoir emits independently of the other for phonons. For fermions at equal \(\mu\), the current contains the difference of the two occupations, and folding the negative energies onto the positive ones works as before. In both cases

\[
J=\frac{\pi^2k_B^2}{6h}\left(T_h^2-T_c^2\right),
\]

for any temperature difference, as long as the transmission is one. The fermion particle current vanishes, because \(f_h-f_c\) is odd in \(E\). Writing \(T_h^2-T_c^2=2T(T_h-T_c)\), with \(T\) the mean temperature, gives \(J=\kappa_0(T_h-T_c)\).

For a small temperature difference the same result can be resolved in energy. Differentiating the occupations with respect to temperature gives

\[
\frac{\kappa_B}{k_B^2T/h}=\int_0^\infty\frac{x^2\,dx}{4\sinh^2(x/2)},\qquad
\frac{\kappa_F}{k_B^2T/h}=\int_{-\infty}^{\infty}\frac{x^2\,dx}{4\cosh^2(x/2)} .
\]

Direct quadrature gives 3.289868 for each, which is \(\pi^2/3\). One side of \(\mu\) contributes 1.644934. The integrands are quite different: the boson weight is largest, equal to one, at \(x=0\), where the fermion weight vanishes. The areas agree, but the curves do not.

## Why the areas agree

The equality has a cause that can be counted. Close the channel into a ring of length \(L\), and let waves run one way round it at speed \(v\). Phonon modes then have energies \(m\varepsilon\), with \(m=1,2,3,\dots\) and \(\varepsilon=hv/L\). Choose the fermion boundary condition so that \(\mu\) lies midway between two levels; the levels are then at \(\pm\tfrac12\varepsilon,\pm\tfrac32\varepsilon,\dots\)

A phonon state of energy \(n\varepsilon\) is a way of writing \(n\) as a sum of positive integers, each integer \(m\) standing for one quantum in mode \(m\).

For the fermions, start from the ground state, with all levels below \(\mu\) filled. Any state with the same number of particles is reached by raising the topmost fermion by \(\lambda_1\) levels, the next by \(\lambda_2\), and so on. Since no two may share a level and their order can be kept, \(\lambda_1\ge\lambda_2\ge\dots\ge0\). The excitation energy is \((\lambda_1+\lambda_2+\dots)\varepsilon\). This too is a way of writing \(n\) as a sum of positive integers, and each way occurs once. The exclusion principle, which seemed to set fermions apart, does not spoil the match: it provides the filled ground state, and the equal spacing of the levels lets the excitations above it be counted like phonon quanta. For \(n=0\) to 6, explicit enumeration gives 1, 1, 2, 3, 5, 7, 11 states in both systems, and for \(n=12\) it gives 77 in both.

The fermion ring can also hold \(Q\) extra particles. Their lowest energy is \(\varepsilon(\tfrac12+\tfrac32+\dots+(Q-\tfrac12))=\tfrac12Q^2\varepsilon\), and holes give the same for negative \(Q\). On top of each such state the same ladder of excitations is built. The partition functions are therefore related by

\[
Z_F=Z_B\sum_{Q=-\infty}^{\infty}e^{-Q^2\varepsilon/2k_BT}.
\]

When \(\varepsilon\ll k_BT\), the sum over \(Q\) becomes a Gaussian integral, and a quadratic energy in one variable has mean \(\tfrac12k_BT\). This is the whole difference in thermal energy, and it does not grow with the ring. For \(\varepsilon=0.001\,k_BT\), the mode sums give \(1644.434\,k_BT\) for bosons and \(1644.934\,k_BT\) for fermions, a difference of \(0.5000\,k_BT\).

In a long ring both energies approach \(\pi^2(k_BT)^2/(6\varepsilon)\). Dividing by \(L\) and using \(\varepsilon L=hv\) gives the energy density \(u=\pi^2(k_BT)^2/(6hv)\). The current is \(J=vu\), and the speed cancels. The ring argument uses equally spaced levels; the cancellation of \(v\,dk\) shown at the start extends the result to other dispersions that rise steadily.

## What the fermion channel must satisfy

The word "channel" hides a condition: both particles and holes must be available. If the band ends near \(\mu\), the particle current no longer vanishes by symmetry, and one must say what is held fixed. Here the thermal conductance is defined at zero particle current.

Let the hot side exceed the cold side by \(\Delta T\) in temperature and \(\Delta\mu\) in chemical potential, both small. Then

\[
f_h-f_c=\left(-\frac{\partial f}{\partial E}\right)\left(\Delta\mu+x\,k_B\Delta T\right),\qquad
-\frac{\partial f}{\partial E}=\frac{1}{4k_BT\cosh^2(x/2)} .
\]

For transmission \(\tau\), define \(L_n=\int x^n\tau\,dx/[4\cosh^2(x/2)]\) over the band. The particle and heat currents are

\[
N=\frac1h\left(L_0\Delta\mu+L_1k_B\Delta T\right),\qquad
J=\frac{k_BT}{h}\left(L_1\Delta\mu+L_2k_B\Delta T\right).
\]

Setting \(N=0\) gives \(\Delta\mu=-k_B\Delta T\,L_1/L_0\), and hence

\[
\kappa=\frac{k_B^2T}{h}\left(L_2-\frac{L_1^2}{L_0}\right).
\]

For \(\tau=1\) on both sides of \(\mu\), \(L_1=0\) by symmetry and \(\kappa=\kappa_0\). With \(\mu\) exactly at the band edge, only \(x>0\) contributes. Then \(L_0=\tfrac12\) and \(L_2=\pi^2/6\), while integration by parts gives \(L_1=\int_0^\infty dx/(e^x+1)=\ln2\). The bracket is \(\pi^2/6-2\ln^22=0.6840\), or 0.208 of the full value. With \(\mu\) ten \(k_BT\) above the edge, the ratio is already 0.9983.

## Where statistics return

The second condition is flat transmission. A constant \(\tau<1\) multiplies both conductances equally. An energy-dependent \(\tau\) samples the two weights differently.

Block all energies below \(x_ck_BT\), with \(x_c\ll1\). The boson weight is close to one there, so the loss is \(x_c\) in units of \(k_B^2T/h\). For fermions, block \(|E-\mu|<x_ck_BT\). The weight is close to \(x^2/4\), and the loss is

\[
\int_{-x_c}^{x_c}\frac{x^2}{4}\,dx=\frac{x_c^3}{6}.
\]

For \(x_c=0.0642\), a value that arises below, the losses are 1.95 % and 0.00134 % of \(\kappa_0\). The same filter barely touches the fermions. When the transmission is known, the spectrum of transmitted heat thus reveals the statistics, though the conductance of an ideal channel does not.

## A beam and a point contact at 0.1 K

At \(T=0.1\) K, the common value is

\[
\kappa_0=0.9464\ \mathrm{pW/K^2}\times0.1\ \mathrm K=94.64\ \mathrm{fW/K}.
\]

Between reservoirs at 0.11 K and 0.09 K, each ideal channel carries \(94.64\times0.02=1.893\) fW, whether it is a phonon branch or an electron channel.

For the phonons, take a free-standing square beam 100 nm wide, cut along the cube axes, with the model inputs \(c_{11},c_{12},c_{44}=300,95,155\) GPa and density 3.6 g/cm³, roughly those of MgO. Sliding the beam in three directions and turning it about its axis cost no energy, so four branches start at zero: two flexural, one longitudinal and one torsional. The ideal total is \(4\kappa_0=378.6\) fW/K. For the electrons, take a point contact with one open subband and two spin directions, which gives \(2\kappa_0=189.3\) fW/K. The totals differ because the beam has four open channels and the contact two, not because the quantum differs.

The beam has further branches. At zero wavenumber the lowest lies near 0.14 meV, about 16 times \(k_BT=0.00862\) meV. The full elastic spectrum, including the cubic anisotropy, gives a conductance of \(4.0000\,\kappa_0\) at 0.1 K. At 0.3 K, waves at higher energy raise it to about \(4.3\,\kappa_0\), with \(\kappa_0\) taken at that temperature. A plateau at four quanta thus requires \(k_BT\) far below the first gap.

The beam must also be joined to its reservoirs. Consider longitudinal waves, taken as uniform over the cross-section, entering a horn whose area grows as \(A=e^{2z/\ell}\). With \(k=\omega/v\), the wave equation \((Au')'+k^2Au=0\) becomes \(u''+(2/\ell)u'+k^2u=0\). Its outgoing solution is \(e^{sz}\), with \(s=-1/\ell+iq\) and \(q^2=k^2-1/\ell^2\). In a horn that flares without end, nothing propagates below \(k=1/\ell\). Above it, matching \(e^{ikz}+re^{-ikz}\) at \(z=0\) gives \(r=(ik-s)/(ik+s)\), so

\[
|r|^2=\frac{1/\ell^2+(k-q)^2}{1/\ell^2+(k+q)^2}=\frac{k-q}{k+q},\qquad
\tau=1-|r|^2=\frac{2q}{k+q},
\]

where \(1/\ell^2=k^2-q^2\) was used. The cutoff lies at \(x_c=\hbar v/(\ell k_BT)\). For \(\ell=10\) µm and the bar speed 8.4 km/s, it is 0.0642.

For small \(x_c\) the boson weight is nearly one wherever reflection matters. With \(y=k\ell=\cosh t\), the reflected fraction above cutoff is \((y-\sqrt{y^2-1})^2=e^{-2t}\), and the loss is

\[
x_c\left(1+\int_0^\infty e^{-2t}\sinh t\,dt\right)=x_c\left(1+\tfrac13\right)=\tfrac43x_c .
\]

Integration with the full weight gives about 2.6 % of \(\kappa_0\). This estimate covers one end and the longitudinal branch; the other branches and interference between the two ends are not included. It also belongs to the endless horn, with \(\ell\) its flare length. If the horn stops abruptly in a uniform bar, the same equation gives a loss of about 1.4 % for a horn of length \(\ell/2\), 2.3 % for length \(\ell\), and 3.0 % for lengths beyond \(3\ell\). The assumption of waves uniform over the cross-section fails once the width nears the thermal wavelength \(hv/k_BT\approx4\) µm, which happens between \(z=3\ell\) and \(4\ell\).

For the contact, let the open subband lie 2 meV below \(\mu\) and the next 3 meV above, each with transmission \(1/(1+e^{-2\pi(E-E_j)/\hbar\omega})\), where \(E_j\) is the subband bottom and \(\hbar\omega=1\) meV. At zero particle current, the conductance per spin is \(0.999996\,\kappa_0\) at 0.1 K and \(0.9552\,\kappa_0\) at 4 K. At the higher temperature the thermal window is no longer narrow compared with the subband energies.

These parameters lie in the range of suspended dielectric nanostructures below 1 K and of semiconductor point contacts with subband spacings of a few meV. In a real beam, perfect transmission is not guaranteed. The endless model horn costs the longitudinal branch about 2.6 % at one end, and in the small-cutoff regime the loss grows as \(1/(\ell T)\), so a faster flare (smaller \(\ell\)) or a colder beam does worse. Surface roughness also scatters the waves and can reduce the conductance further; its effect is not estimated here. Around a real contact, the host lattice conducts heat in parallel and must be separated from the electronic part before the two quanta are compared. The fermion result also assumes independent particles between ideal reservoirs; interactions, such as the charging of a small island placed between contacts, can lower the electronic heat conductance and are outside this model.

The Wiedemann–Franz law fits into the same picture. Dividing \(\kappa_0\) by \(T\,e^2/h\) gives \(\pi^2k_B^2/(3e^2)=2.443\times10^{-8}\ \mathrm{V^2/K^2}\). The charge enters through the electrical conductance alone; the thermal factor is the one a phonon branch has. The numerical output below lists the values used here.

A measured conductance that stays at \(\kappa_0\) per channel over a range of temperatures, with no further branch or subband contributing, is therefore evidence of nearly ideal transmission at the energies that carry most of the heat. For fermions it says little about a narrow window around \(\mu\), where the weight vanishes. The value alone cannot tell whether bosons or fermions carried the heat. At a single temperature the evidence is weaker, because heat carried by higher branches can make up for reflection losses.

## Values computed for the example and the checks

```
CONDUCTANCE INTEGRALS (units kB^2 T/h)
boson branch: 3.289868
fermion channel, both sides of mu: 3.289868
fermion channel, one side of mu: 1.644934
classical occupation: 2.000000
classical / quantum value: 0.608
fermion, mu at band edge, open circuit: 0.6840
same, from solving for zero current: 0.6840
band edge / quantum value: 0.208
mu 10 kBT above edge / quantum value: 0.9983
STATE COUNTING ON A RING
boson states at n = 0..6: [1, 1, 2, 3, 5, 7, 11]
neutral fermion states: [1, 1, 2, 3, 5, 7, 11]
both at n = 12: 77, 77
level spacing / kBT in ring sums: 0.001
ring energy, bosons: 1644.434 kBT
ring energy, fermions: 1644.934 kBT
fermion minus boson energy: 0.5000 kBT
EXAMPLE: COMMON VALUES
temperature: 0.1 K; kBT: 0.00862 meV
kappa0/T: 0.9464 pW/K^2
kappa0: 94.64 fW/K
four phonon branches: 378.6 fW/K
two electron spin channels: 189.3 fW/K
reservoirs: 0.11 K and 0.09 K
heat flow per channel: 1.893 fW
kappa0/(T e^2/h): 2.4430e-08 V^2/K^2
MgO BEAM (rough material data)
c11, c12, c44: 300, 95, 155 GPa
density: 3.6 g/cm^3; width: 100 nm
anisotropy 2c44/(c11-c12): 1.51
shear speed: 6.56 km/s; bar speed: 8.40 km/s
gapless branches found: 4
lowest gapped energy at k=0: 0.1357 meV
beam conductance/kappa0 at 0.1 K: 4.0000
beam conductance/kappa0 at 0.3 K: 4.34
BEAM END (longitudinal branch, one exponential horn)
horn length: 10 um; cutoff x_c: 0.0642
horn loss / kappa0: 2.59 %
boson loss, energies below x_c blocked: 1.95 %
fermion loss, |x| < x_c blocked: 0.00134 %
POINT CONTACT (model parameters)
subband bottoms from mu: -2.0, 3.0 meV
barrier curvature energy: 1.0 meV
conductance per spin/kappa0 at 0.1 K: 0.999996
conductance per spin/kappa0 at 4 K: 0.9552
```
